# Why one scanning moiré image can hide the sign of strain: a program that tests the result

```python
# RESULT UNDER TEST: a lattice of frequency g = 1/d sampled with step s
# (sampling frequency f = 1/s) shows fringes of spacing D = 1/|g - f|.
# Frequencies f + delta and f - delta therefore give the same D, and one
# spacing leaves two strains: eps = (s/d0)/(1 +- s/D) - 1.
# Symbols: d plane spacing, d0 unstrained spacing, s scan step, D fringe
# spacing, eps = d/d0 - 1. Lengths in nm, frequencies in 1/nm.
# Fringe spacings are measured on a simulated row of atomic columns blurred by
# a Gaussian probe (standard deviation 0.22 period). The profile comparisons
# use fixed, narrower peaks (0.12 period), which make an asymmetry easier to
# see than it is with this probe. The rotation test uses a plain cosine.
import numpy as np
from scipy.optimize import minimize_scalar, brentq

d0 = 0.192             # rough Si (220) spacing, nm
step = 0.192           # first scan step, nm
step2 = 0.195          # second scan step, nm
pixels = 512
strain_tensile = 0.01
probe_fwhm = 0.10      # rough, nm
young = 170.0          # rough Si modulus along <110>, GPa
sigma = probe_fwhm / (2 * np.sqrt(2 * np.log(2)))
f = 1 / step
f2 = 1 / step2


def scan_columns(d, s, offset=0.0):
    """Sample a row of Gaussian-blurred columns at the scan points."""
    x = np.arange(pixels) * s
    last = int(pixels * s / d) + 10
    centres = offset + np.arange(-10, last) * d
    return np.exp(-(x[:, None] - centres)**2 / (2 * sigma**2)).sum(axis=1)


def measure_fringes(signal, s):
    """Fringe frequency and modulation from the samples alone."""
    x = np.arange(pixels) * s
    length = pixels * s
    spectrum = np.abs(np.fft.rfft(signal - signal.mean(), 16 * pixels))
    freq = np.fft.rfftfreq(16 * pixels, s)
    spectrum[freq < 0.5 / length] = 0
    start = freq[np.argmax(spectrum)]

    def fit(q):
        cols = [np.ones(pixels)]
        for k in (1, 2, 3):
            cols += [np.cos(2*np.pi*k*q*x), np.sin(2*np.pi*k*q*x)]
        basis = np.array(cols).T
        coef = np.linalg.lstsq(basis, signal, rcond=None)[0]
        return np.sum((signal - basis @ coef)**2), coef

    best = minimize_scalar(lambda q: fit(q)[0], method="bounded",
                           bounds=(start - 0.4/length, start + 0.4/length),
                           options={"xatol": 1e-10})
    coef = fit(best.x)[1]
    return best.x, np.hypot(coef[1], coef[2]) / coef[0]


# Two lattices with frequencies equally below and above f
d_ten = d0 * (1 + strain_tensile)
g_ten = 1 / d_ten
g_com = 2 * f - g_ten
d_com = 1 / g_com
strain_com = d_com / d0 - 1
delta = abs(g_ten - f)
q_ten, mod_ten = measure_fringes(scan_columns(d_ten, step, 0.03), step)
q_com, mod_com = measure_fringes(scan_columns(d_com, step, 0.11), step)
assert abs(q_ten / delta - 1) < 1e-4
assert abs(q_com / delta - 1) < 1e-4
D = 1 / q_ten

# Inversion: search for lattices that reproduce the one measured spacing


def spacing_error(strain):
    return measure_fringes(scan_columns(d0*(1+strain), step), step)[0] - q_ten


root_ten = brentq(spacing_error, 0.005, 0.015, xtol=1e-9)
root_com = brentq(spacing_error, -0.015, -0.005, xtol=1e-9)


def candidates(s, spacing):
    """Strains for g below and above the sampling frequency."""
    return np.array([(s/d0) / (1 - s/spacing) - 1,
                     (s/d0) / (1 + s/spacing) - 1])


pair = candidates(step, D)
assert np.allclose(pair, [root_ten, root_com], atol=2e-6)
assert pair[0] > 0 > pair[1]

# Same pair sampled near the second multiple of the sampling frequency
for d in (d_ten, d_com):
    q_double = measure_fringes(scan_columns(d, 2*step), 2*step)[0]
    assert abs(q_double / delta - 1) < 1e-4


# Whole image: symmetric profiles coincide, asymmetric ones are reversed
def symmetric(u, width=0.12):
    r = u - np.round(u)
    return sum(np.exp(-(r - j)**2 / (2*width**2)) for j in range(-3, 4))


def asymmetric(u):
    return symmetric(u) + 0.5 * symmetric(u - 0.3)


n = np.arange(pixels)
phase = 0.17
assert np.allclose(symmetric(g_ten*n*step + phase),
                   symmetric(g_com*n*step - phase), atol=1e-9)


def best_mismatch(profile):
    a = profile(g_ten * n * step)
    trials = [np.max(np.abs(a - profile(g_com*n*step + c)))
              for c in np.linspace(0, 1, 1001)]
    return min(trials) / np.ptp(a)


mismatch_sym = best_mismatch(symmetric)
mismatch_asym = best_mismatch(asymmetric)
assert mismatch_sym < 1e-8 and mismatch_asym > 0.05
assert np.allclose(asymmetric(g_ten*n*step),
                   asymmetric(-g_com*n*step), atol=1e-9)


# Non-uniform displacement, fixed symmetric profile: u and -u coincide
# for step = d0 but not for step2
def displacement(x):
    return 0.12*np.sin(2*np.pi*x/98) + 0.08*np.exp(-((x - 30)/15)**2)


def displaced_difference(s):
    x = n * s
    u = displacement(x)
    return np.max(np.abs(symmetric((x-u)/d0) - symmetric((x+u)/d0)))


assert displaced_difference(step) < 1e-9
assert displaced_difference(step2) > 0.1

# Lattice rotation: fringe tilt seen in a two-dimensional image
theta = np.radians(0.5)
axis = n * step
qx_grid = np.linspace(-0.15, 0.15, 241)
qy_grid = np.linspace(0.02, 0.15, 105)
ex = np.exp(-2j*np.pi*np.outer(qx_grid, axis))
ey = np.exp(-2j*np.pi*np.outer(qy_grid, axis))


def image2d(gx, gy):
    return np.cos(2*np.pi*(gx*axis[None, :] + gy*axis[:, None]) )


tilts, spacings2d = [], []
for g in (g_ten, g_com):
    gx, gy = g*np.cos(theta), g*np.sin(theta)
    power = np.abs(ey @ image2d(gx, gy) @ ex.T)
    iy, ix = np.unravel_index(np.argmax(power), power.shape)
    assert abs(qx_grid[ix] - (gx - f)) < 0.003
    assert abs(qy_grid[iy] - gy) < 0.003
    tilts.append(np.degrees(np.arctan(gy / (gx - f))))
    spacings2d.append(1 / np.hypot(gx - f, gy))
assert tilts[0] < 0 < tilts[1]
gx, gy = g_ten*np.cos(theta), g_ten*np.sin(theta)
assert np.allclose(image2d(gx, gy), image2d(2*f - gx, -gy), atol=1e-8)

# Second scan step separates the candidates
q2_ten = measure_fringes(scan_columns(d_ten, step2), step2)[0]
q2_com = measure_fringes(scan_columns(d_com, step2), step2)[0]
q2_zero = measure_fringes(scan_columns(d0, step2), step2)[0]
for q, d in ((q2_ten, d_ten), (q2_com, d_com), (q2_zero, d0)):
    assert abs(q / abs(1/d - f2) - 1) < 1e-4
shift = f2 - f
assert abs((q2_com**2 - q2_ten**2) / (-4*delta*shift) - 1) < 1e-3
series = [measure_fringes(scan_columns(d0*(1+e), step2), step2)[0]
          for e in np.linspace(-0.015, 0.010, 11)]
assert np.all(np.diff(series) < 0)
alt_ten = candidates(step2, 1/q2_ten)
alt_com = candidates(step2, 1/q2_com)
assert abs(alt_ten[1] - strain_tensile) < 1e-5
assert abs(alt_com[1] - strain_com) < 1e-5
limit_one_side = step2 / d0 - 1

# Neglected effects for the same numbers
for mod, g in ((mod_ten, g_ten), (mod_com, g_com)):
    assert abs(mod - 2*np.exp(-2*np.pi**2*sigma**2*g**2)) < 1e-4
contrast_change = mod_com / mod_ten - 1
t = (np.arange(4000) + 0.5) * step / 4000
sweep = abs(np.mean(np.exp(2j*np.pi*g_ten*t)))
assert abs(sweep - abs(np.sinc(g_ten*step))) < 1e-6
cal_error = 0.005
cal_pair = candidates(step*(1+cal_error), D*(1+cal_error))
small_rot = np.radians(0.1)
D_rot = 1 / np.hypot(g_ten*np.cos(small_rot) - f, g_ten*np.sin(small_rot))
drift, dwell = 0.005, 1e-5     # rough: nm/s and s
drift_fast = drift * dwell / step
drift_rotation = np.degrees(drift * dwell * pixels / step)

print(f"unstrained spacing d0 (rough Si 220): {d0:.3f} nm")
print(f"first scan step s: {step:.3f} nm, pixels per line: {pixels}")
print(f"field of view: {pixels*step:.1f} nm")
print(f"sampling frequency f: {f:.5f} 1/nm")
print(f"tensile lattice: d = {d_ten:.5f} nm, g = {g_ten:.5f} 1/nm")
print(f"compressed lattice: d = {d_com:.5f} nm, g = {g_com:.5f} 1/nm")
print(f"frequency offset delta: {delta:.5f} 1/nm")
print(f"measured fringe spacing, tensile: {1/q_ten:.3f} nm")
print(f"measured fringe spacing, compressed: {1/q_com:.3f} nm")
print(f"fringe spacing in pixels: {D/step:.2f}")
print(f"strain candidates from formula: {100*pair[0]:+.4f} %, "
      f"{100*pair[1]:+.4f} %")
print(f"strains found by search: {100*root_ten:+.4f} %, "
      f"{100*root_com:+.4f} %")
print(f"rough Young modulus: {young:.0f} GPa")
print(f"uniaxial stress candidates: {young*pair[0]:+.2f} GPa, "
      f"{young*pair[1]:+.2f} GPa")
print(f"best-shift mismatch, symmetric profile: {mismatch_sym:.1e} of range")
print(f"best-shift mismatch, asymmetric profile: {mismatch_asym:.3f} of range")
print(f"lattice rotation in tilt test: {np.degrees(theta):.1f} deg")
print(f"fringe-normal tilt, tensile: {tilts[0]:+.1f} deg")
print(f"fringe-normal tilt, compressed: {tilts[1]:+.1f} deg")
print(f"rotated fringe spacings, tensile and compressed: "
      f"{spacings2d[0]:.2f} nm, {spacings2d[1]:.2f} nm")
print(f"second scan step s2: {step2:.3f} nm, frequency {f2:.5f} 1/nm")
print(f"second-scan fringe spacing, tensile: {1/q2_ten:.2f} nm")
print(f"second-scan fringe spacing, unstrained: {1/q2_zero:.2f} nm")
print(f"second-scan fringe spacing, compressed: {1/q2_com:.2f} nm")
print(f"strain at which g reaches second sampling frequency: "
      f"{100*limit_one_side:+.2f} %")
print(f"second scan alone, other candidate, tensile case: "
      f"{100*alt_ten[0]:+.2f} %")
print(f"second scan alone, other candidate, compressed case: "
      f"{100*alt_com[0]:+.2f} %")
print(f"probe width FWHM (rough): {probe_fwhm:.2f} nm")
print(f"fringe modulation (amplitude/mean), tensile: {mod_ten:.3f}")
print(f"fringe modulation (amplitude/mean), compressed: {mod_com:.3f}")
print(f"relative modulation change: {100*contrast_change:+.1f} %")
print(f"contrast factor if beam sweeps a full step: {sweep:.4f}")
print(f"assumed step calibration error: {100*cal_error:+.1f} %")
print(f"strain candidates with that error: {100*cal_pair[0]:+.2f} %, "
      f"{100*cal_pair[1]:+.2f} %")
print(f"tensile fringe spacing with 0.1 deg rotation: {D_rot:.2f} nm")
print(f"drift rate and dwell time (rough): {drift:.3f} nm/s, "
      f"{dwell*1e6:.0f} us")
print(f"apparent strain from drift on fast axis: {100*drift_fast:.1e} %")
print(f"apparent rotation from drift between lines: {drift_rotation:.4f} deg")
print(f"frequency offset giving one fringe in the field: "
      f"{100/pixels:.3f} % of f")
print("PASS")
```

Running it gives:

```
unstrained spacing d0 (rough Si 220): 0.192 nm
first scan step s: 0.192 nm, pixels per line: 512
field of view: 98.3 nm
sampling frequency f: 5.20833 1/nm
tensile lattice: d = 0.19392 nm, g = 5.15677 1/nm
compressed lattice: d = 0.19012 nm, g = 5.25990 1/nm
frequency offset delta: 0.05157 1/nm
measured fringe spacing, tensile: 19.392 nm
measured fringe spacing, compressed: 19.392 nm
fringe spacing in pixels: 101.00
strain candidates from formula: +1.0000 %, -0.9804 %
strains found by search: +1.0000 %, -0.9804 %
rough Young modulus: 170 GPa
uniaxial stress candidates: +1.70 GPa, -1.67 GPa
best-shift mismatch, symmetric profile: 5.7e-13 of range
best-shift mismatch, asymmetric profile: 0.305 of range
lattice rotation in tilt test: 0.5 deg
fringe-normal tilt, tensile: -41.0 deg
fringe-normal tilt, compressed: +41.8 deg
rotated fringe spacings, tensile and compressed: 14.58 nm, 14.52 nm
second scan step s2: 0.195 nm, frequency 5.12821 1/nm
second-scan fringe spacing, tensile: 35.01 nm
second-scan fringe spacing, unstrained: 12.48 nm
second-scan fringe spacing, compressed: 7.59 nm
strain at which g reaches second sampling frequency: +1.56 %
second scan alone, other candidate, tensile case: +2.13 %
second scan alone, other candidate, compressed case: +4.24 %
probe width FWHM (rough): 0.10 nm
fringe modulation (amplitude/mean), tensile: 0.776
fringe modulation (amplitude/mean), compressed: 0.747
relative modulation change: -3.8 %
contrast factor if beam sweeps a full step: 0.0100
assumed step calibration error: +0.5 %
strain candidates with that error: +1.51 %, -0.49 %
tensile fringe spacing with 0.1 deg rotation: 19.10 nm
drift rate and dwell time (rough): 0.005 nm/s, 10 us
apparent strain from drift on fast axis: 2.6e-05 %
apparent rotation from drift between lines: 0.0076 deg
frequency offset giving one fringe in the field: 0.195 % of f
PASS
```
